\section*{The Schwartz law for the second-order energy of a singlet pair}

The second-order energy of two electrons in a central field is a sum of increments $E^{(2)}_l$, one for each orbital angular momentum $l$. We show that for a singlet S state built from s orbitals the increments fall off as $(l+\tfrac12)^{-4}$, with a coefficient fixed by the unperturbed wavefunction at the points where the electrons meet. To do so we enclose each increment between two explicit bounds and expand the bounds for large $l$.

\subsection*{Premises and conventions}

We use Hartree atomic units and a nonrelativistic Hamiltonian with a fixed centre,
\begin{equation}
H=H_0+\frac1{r_{12}},\qquad H_0=\sum_{i=1}^{2}\Bigl[-\tfrac12\nabla_i^2+v(r_i)\Bigr],
\end{equation}
where $H_0$ is self-adjoint and bounded below and the repulsion $1/r_{12}$ is the perturbation. The spatial part of a singlet S state is a function of $r_1$, $r_2$ and the angle $\theta$ between the two position vectors, and it is symmetric in $r_1$ and $r_2$. It therefore has even parity, the natural parity of an S state. With $r_<$ and $r_>$ the smaller and the larger radius, we write
\begin{equation}
s=r_>,\qquad t=\frac{r_<}{r_>},\qquad \lambda=l+\tfrac12 ,
\end{equation}
and $\partial_i=\partial/\partial r_i$. The unperturbed state $\Phi_0$, with energy $E^{(0)}$, satisfies three premises.

\begin{enumerate}
\item[P1.] $\Phi_0(r_1,r_2)$ is a real, normalised singlet S eigenfunction of $H_0$ that does not depend on $\theta$. Its eigenvalue is isolated and nondegenerate among the singlet S states.
\item[P2.] $\Phi_0$ is continuously differentiable in the radii, and there are constants $M$ and $\kappa>0$ such that $|\Phi_0|$ and $|\partial_i\Phi_0|$ are at most $Me^{-\kappa s}$.
\item[P3.] There is an angular momentum $l_0$ such that $H_0$ has no spectrum below $E^{(0)}$ among the singlet S functions in which both electrons have angular momentum $l_0$. For the ground state we can take $l_0=0$.
\end{enumerate}

Order symbols refer to $l\to\infty$, with constants that may depend on $\Phi_0$ but not on $l$.

\subsection*{Step 1: separation into partial waves}

Rayleigh--Schr\"odinger theory, with $\Phi_1$ orthogonal to $\Phi_0$, gives
\begin{equation}\label{eq:first}
(H_0-E^{(0)})\Phi_1=-\Bigl(\frac1{r_{12}}-E^{(1)}\Bigr)\Phi_0,\qquad
E^{(2)}=\Bigl\langle\Phi_1\Bigm|\frac1{r_{12}}\Bigm|\Phi_0\Bigr\rangle ,
\end{equation}
where $E^{(1)}$ is the mean of $1/r_{12}$ in $\Phi_0$. By P1 the solution $\Phi_1$ exists and is unique. We expand it in Legendre polynomials and use the Laplace expansion of the repulsion:
\begin{equation}\label{eq:expand}
\Phi_1=\sum_{l=0}^\infty u_l(r_1,r_2)P_l(\cos\theta),\qquad
\frac1{r_{12}}=\sum_{l=0}^\infty w_lP_l(\cos\theta),\qquad w_l=\frac{t^l}{s}.
\end{equation}
By the addition theorem, $P_l(\cos\theta)$ is an eigenfunction of the squared angular momentum of either electron, with eigenvalue $l(l+1)$. On the radial factor of the $l$th term, $H_0-E^{(0)}$ thus acts as
\begin{equation}\label{eq:K}
K_l=T_l+v(r_1)+v(r_2)-E^{(0)},\qquad T_l=-\tfrac12(\mathcal D_1+\mathcal D_2),
\end{equation}
with the radial Laplacians
\begin{equation}
\mathcal D_i=\frac1{r_i^2}\,\partial_i\,r_i^2\,\partial_i-\frac{l(l+1)}{r_i^2}.
\end{equation}

The integral of $P_l^2$ over the directions of both electrons is $16\pi^2/(2l+1)=8\pi^2/\lambda$. For symmetric radial functions the regions $r_1<r_2$ and $r_2<r_1$ contribute equally, and in each the volume element $r_1^2r_2^2\,dr_1dr_2$ becomes $s^5t^2\,ds\,dt$. The scalar product within one partial wave is therefore
\begin{equation}\label{eq:product}
\langle a|b\rangle_l=\frac{16\pi^2}{\lambda}\int_0^\infty ds\,s^5\int_0^1dt\,t^2\,a\,b .
\end{equation}

Since $\Phi_0$ does not depend on $\theta$, the term $E^{(1)}\Phi_0$ in \eqref{eq:first} belongs to $l=0$. The orthogonality of the $P_l$ then gives
\begin{equation}\label{eq:partial}
K_lu_l=-w_l\Phi_0\quad(l\ge1),\qquad
E^{(2)}=\sum_{l=0}^\infty E^{(2)}_l,\qquad
E^{(2)}_l=\langle u_l|w_l\Phi_0\rangle_l .
\end{equation}
Different values of $l$ are not coupled. A radially complete orbital basis with angular momenta up to $L$ consequently recovers the increments with $l\le L$ and omits the rest.

\subsection*{Step 2: two bounds on an increment}

Let $l>l_0$. For a trial function $u$ define the Hylleraas functional and the residual,
\begin{equation}
J_l[u]=\langle u|K_l|u\rangle_l+2\langle u|w_l\Phi_0\rangle_l,\qquad R=K_lu+w_l\Phi_0 .
\end{equation}
Put $u=u_l+\delta$. By \eqref{eq:partial}, $J_l[u_l]=E^{(2)}_l$, the terms linear in $\delta$ cancel, and $K_l\delta=R$. Hence
\begin{equation}\label{eq:excess}
J_l[u]=E^{(2)}_l+\epsilon,\qquad \epsilon=\langle\delta|K_l|\delta\rangle_l=\langle\delta|R\rangle_l .
\end{equation}

To bound $\epsilon$ without knowing $\delta$, we split off the centrifugal energy. From \eqref{eq:K},
\begin{equation}\label{eq:U}
K_l=K_{l_0}+U_l,\qquad U_l=\frac{\Lambda}{2}\Bigl(\frac1{r_1^2}+\frac1{r_2^2}\Bigr)=\frac{\Lambda(1+t^2)}{2s^2t^2},
\end{equation}
where $\Lambda=l(l+1)-l_0(l_0+1)$ is positive. P3 says that $K_{l_0}$ is a non-negative operator, so $\epsilon\ge\langle\delta|U_l|\delta\rangle_l\ge0$. The Cauchy--Schwarz inequality now gives
\begin{equation}
\epsilon^2=\langle\delta|R\rangle_l^2\le\langle\delta|U_l|\delta\rangle_l\,\langle R|U_l^{-1}|R\rangle_l\le\epsilon\,\langle R|U_l^{-1}|R\rangle_l .
\end{equation}
Thus $\epsilon$ lies between zero and the last scalar product, and \eqref{eq:excess} becomes
\begin{equation}\label{eq:bracket}
J_l[u]-\Delta_l\le E^{(2)}_l\le J_l[u],\qquad \Delta_l=\langle R|U_l^{-1}|R\rangle_l .
\end{equation}
It remains to find a trial function for which $\Delta_l$ falls off faster than $J_l[u]$.

\subsection*{Step 3: the trial function from the cusp}

Because $\nabla_1^2r_{12}=\nabla_2^2r_{12}=2/r_{12}$, the kinetic energy operator turns $\tfrac12r_{12}$ into $-1/r_{12}$. The function $\tfrac12r_{12}\Phi_0$ therefore reproduces the singular term in \eqref{eq:first}; its factor $\tfrac12$ is that of Kato's cusp condition for a singlet pair. We take its partial waves as trial functions.

To find them, multiply the Laplace expansion \eqref{eq:expand} by $r_{12}^2=s^2(1+t^2-2t\cos\theta)$ and use the recurrence $(2k+1)\cos\theta\,P_k=(k+1)P_{k+1}+kP_{k-1}$. The coefficient of $P_l$ in $r_{12}$ is
\begin{equation}
s\Bigl[(1+t^2)t^l-\frac{2l}{2l-1}\,t^l-\frac{2l+2}{2l+3}\,t^{l+2}\Bigr].
\end{equation}
Collecting powers, the coefficient of $P_l$ in $\tfrac12r_{12}$ is
\begin{equation}\label{eq:g}
g_l=s\,\gamma(t),\qquad \gamma(t)=\frac12\Bigl[\frac{t^{l+2}}{2l+3}-\frac{t^l}{2l-1}\Bigr].
\end{equation}
Its derivatives with respect to the smaller and the larger radius are
\begin{equation}
\partial_<g_l=\gamma',\qquad \partial_>g_l=\gamma-t\gamma' .
\end{equation}
At $t=1$ both equal $-1/[(2l-1)(2l+3)]$. The gradient of $g_l$ is thus continuous across $r_1=r_2$, and second derivatives produce no delta function there.

A radial Laplacian turns $r^n$ into $[n(n+1)-l(l+1)]r^{n-2}$. It annihilates $r_<^l$ and $r_>^{-l-1}$, and it supplies the factors $2(2l+3)$ for $r_<^{l+2}$ and $-2(2l-1)$ for $r_>^{1-l}$. Applied to \eqref{eq:g}, this gives $\mathcal D_1g_l=\mathcal D_2g_l=w_l$, and so $T_lg_l=-w_l$.

Now choose $u=g_l\Phi_0$. The product rule yields
\begin{equation}
K_l(g_l\Phi_0)=\Phi_0\,T_lg_l+g_l\,K_0\Phi_0-\sum_{i=1}^2\partial_i\Phi_0\,\partial_ig_l .
\end{equation}
The first term is $-w_l\Phi_0$, and the second vanishes because $\Phi_0$ is an eigenfunction. The repulsion therefore drops out of the residual:
\begin{equation}\label{eq:R}
R=-\gamma'\,\partial_<\Phi_0-(\gamma-t\gamma')\,\partial_>\Phi_0 .
\end{equation}
Inserting $K_lu=R-w_l\Phi_0$ into the functional, we obtain
\begin{equation}\label{eq:AB}
J_l[g_l\Phi_0]=A_l+B_l,\qquad
A_l=\langle g_l\Phi_0|w_l\Phi_0\rangle_l,\qquad
B_l=\langle g_l\Phi_0|R\rangle_l .
\end{equation}

\subsection*{Step 4: the orders of $B_l$ and $\Delta_l$}

To display the dependence on $\lambda$, rewrite $\gamma$ and its derivative as
\begin{align}
\gamma&=-\frac{t^l}{4}\Bigl[\frac{1-t^2}{\lambda+1}+\frac{2}{\lambda^2-1}\Bigr],\\
\gamma'&=-\frac{t^{l-1}}{2}\Bigl[\frac{l+2}{2l+3}\,(1-t^2)+\frac1{2(\lambda^2-1)}\Bigr].
\end{align}
Let $y=\lambda(1-t)$. For $l\ge1$ we have $1-t^2\le2y/\lambda$, $\lambda^2-1\ge5\lambda^2/9$ and $(l+2)/(2l+3)\le3/5$. Together with P2 and \eqref{eq:R}, these inequalities give
\begin{equation}\label{eq:sizes}
|\gamma|\le\frac{t^l(1+y)}{\lambda^2},\qquad
|\gamma'|\le\frac{t^{l-1}(1+y)}{\lambda},\qquad
|R|\le3Me^{-\kappa s}\,\frac{t^{l-1}(1+y)}{\lambda}.
\end{equation}

The integrals over $s$ converge because of the exponential, and they contribute constants independent of $l$. The integrals over $t$ are bounded by sums of beta integrals,
\begin{equation}\label{eq:beta}
\int_0^1t^{2l}y^k\,dt=\frac{\lambda^k\,k!\,(2l)!}{(2l+k+1)!}\le\frac{k!}{2^{k+1}\lambda},
\end{equation}
where we used that each of the $k+1$ factors left in the denominator is at least $2l+1=2\lambda$. Each integration over $t$ thus supplies one factor $\lambda^{-1}$, whatever fixed power of $y$ it contains. This expresses that the $l$th wave is concentrated in a strip of relative width $1/\lambda$ around $r_1=r_2$.

We can now count powers. In $B_l$, the prefactor in \eqref{eq:product} gives $\lambda^{-1}$, the function $g_l$ gives $\lambda^{-2}$, the residual gives $\lambda^{-1}$ and the integration gives $\lambda^{-1}$. In $\Delta_l$, the prefactor and the integration again give $\lambda^{-1}$ each, the squared residual gives $\lambda^{-2}$, and $U_l^{-1}\le2s^2/\Lambda$ gives $\lambda^{-2}$. Hence
\begin{equation}\label{eq:orders}
B_l=O(\lambda^{-5}),\qquad \Delta_l=O(\lambda^{-6}).
\end{equation}

\subsection*{Step 5: the leading term}

In $A_l$ the factor $s$ of $g_l$ cancels the factor $1/s$ of $w_l$, which leaves
\begin{equation}\label{eq:A}
A_l=\frac{16\pi^2}{\lambda}\int_0^1t^{l+2}\gamma(t)\,W(t)\,dt,\qquad
W(t)=\int_0^\infty\Phi_0(st,s)^2\,s^5\,ds .
\end{equation}
By P2 the derivative of $W$ is bounded, so $|W(t)-W(1)|$ is at most a constant times $1-t=y/\lambda$. According to \eqref{eq:sizes} and \eqref{eq:beta}, replacing $W(t)$ by $W(1)$ changes $A_l$ by $O(\lambda^{-5})$. The remaining integral is elementary:
\begin{equation}
\int_0^1t^{l+2}\gamma\,dt=\frac1{2(2l+3)}\Bigl[\frac1{2l+5}-\frac1{2l-1}\Bigr]
=-\frac{3}{8(\lambda-1)(\lambda+1)(\lambda+2)} .
\end{equation}
It follows that $A_l=-6\pi^2W(1)\lambda^{-4}+O(\lambda^{-5})$. By \eqref{eq:orders}, both bounds in \eqref{eq:bracket} share this leading term. Under P1--P3 we have proved the Schwartz law,
\begin{equation}\label{eq:law}
E^{(2)}_l=-\frac{C}{(l+\frac12)^4}+O(\lambda^{-5}),\qquad
C=6\pi^2\int_0^\infty|\Phi_0(r,r)|^2\,r^5\,dr .
\end{equation}
Since $\Phi_0$ does not depend on $\theta$, $\Phi_0(r,r)$ is its value when both electrons are at the same point. The potential $v$ enters the coefficient through this coalescence amplitude.

\subsection*{Step 6: the hydrogenic $1s^2$ state}

For $v=-Z/r$, measuring lengths in units of $1/Z$ turns $H$ into $Z^2$ times a Hamiltonian with unit nuclear charge and repulsion $1/(Zr_{12})$. The perturbation series is then the $1/Z$ expansion, and its term of order $n$ is proportional to $Z^{2-n}$. The scaling leaves $\theta$ unchanged, so every increment $E^{(2)}_l$ is independent of $Z$. The ground state is
\begin{equation}
\Phi_0=\frac{Z^3}{\pi}\,e^{-Z(r_1+r_2)},\qquad E^{(0)}=-Z^2 ,
\end{equation}
and it satisfies P1--P3 with $\kappa=Z$ and $l_0=0$. Equation \eqref{eq:law} gives
\begin{equation}\label{eq:C}
C=6Z^6\int_0^\infty e^{-4Zr}r^5\,dr=\frac{6\cdot5!}{4^6}=\frac{45}{256}.
\end{equation}

For this state the bounds also determine the next term. Since $\partial_i\Phi_0=-Z\Phi_0$, the residual \eqref{eq:R} is $R=Z\Phi_0\rho$, with $\rho=\gamma+(1-t)\gamma'$. The integrals over $s$ have the form $\int_0^\infty s^ne^{-2Z(1+t)s}ds=n!/[2Z(1+t)]^{n+1}$, with $n=5$, $6$ and $7$ for $A_l$, $B_l$ and $\Delta_l$. The charge cancels in each:
\begin{align}
A_l&=\frac{30}{\lambda}\int_0^1\frac{t^{l+2}\gamma}{(1+t)^6}\,dt,\label{eq:At}\\
B_l&=\frac{90}{\lambda}\int_0^1\frac{t^2\gamma\rho}{(1+t)^7}\,dt,\label{eq:Bt}\\
\Delta_l&=\frac{630}{\lambda\,l(l+1)}\int_0^1\frac{t^4\rho^2}{(1+t^2)(1+t)^8}\,dt.\label{eq:Dt}
\end{align}

To expand these integrals, put $t=e^{-x}$ and $\gamma=e^{-x/2}G$. Then
\begin{equation}
G=-\frac{e^{-\lambda x}(\cosh x+\lambda\sinh x)}{2(\lambda^2-1)},\qquad
\rho=G\cosh\frac x2-e^{-\lambda x}\sinh x\,\sinh\frac x2 ,
\end{equation}
and with $1+t=2e^{-x/2}\cosh(x/2)$ the integrals become
\begin{align}
A_l&=\frac{15}{32\lambda}\int_0^\infty\frac{e^{-\lambda x}G}{\cosh^6(x/2)}\,dx,\\
B_l&=\frac{45}{64\lambda}\int_0^\infty\frac{G\rho}{\cosh^7(x/2)}\,dx,\\
\Delta_l&=\frac{315}{256\,\lambda(\lambda^2-\frac14)}\int_0^\infty\frac{\rho^2}{\cosh x\,\cosh^8(x/2)}\,dx .
\end{align}
Each integrand is a finite sum of terms made of $e^{-2\lambda x}$, a rational function of $\lambda$ and a smooth bounded function of $x$. Watson's lemma therefore allows us to expand in $x$ and integrate term by term. With $x=\xi/\lambda$, each integrand is $e^{-2\xi}$ times an even function of $1/\lambda$, so the expansions advance in steps of $\lambda^{-2}$. We need
\begin{align}
G&=-\frac{e^{-\xi}}{2\lambda^2}\Bigl[1+\xi+\frac{1+\xi+\xi^2/2+\xi^3/6}{\lambda^2}+\dots\Bigr],\\
\rho&=-\frac{e^{-\xi}}{2\lambda^2}\bigl[1+\xi+\xi^2+\dots\bigr],
\end{align}
and $\cosh^{-6}(x/2)=1-3\xi^2/(4\lambda^2)+\dots$. Using $\int_0^\infty\xi^ke^{-2\xi}d\xi=k!/2^{k+1}$, we find
\begin{align}
A_l&=-\frac{15}{64\lambda^4}\int_0^\infty e^{-2\xi}\Bigl[1+\xi+\frac{1+\xi-\xi^2/4-7\xi^3/12}{\lambda^2}\Bigr]d\xi+O(\lambda^{-8})\notag\\
&=-\frac{45}{256\lambda^4}-\frac{225}{2048\lambda^6}+O(\lambda^{-8}),\\
B_l&=\frac{45}{256\lambda^6}\int_0^\infty e^{-2\xi}(1+\xi)(1+\xi+\xi^2)\,d\xi+O(\lambda^{-8})\notag\\
&=\frac{675}{2048\lambda^6}+O(\lambda^{-8}).
\end{align}
In $\Delta_l$ the prefactor gives $\lambda^{-3}$, $\rho^2$ gives $\lambda^{-4}$ and $dx$ gives $\lambda^{-1}$, so $\Delta_l=O(\lambda^{-8})$. The two bounds thus agree through order $\lambda^{-6}$, and for every $Z$, in hartree,
\begin{equation}\label{eq:two}
E^{(2)}_l=-\frac{45}{256}\,(l+\tfrac12)^{-4}+\frac{225}{2^{10}}\,(l+\tfrac12)^{-6}+O(\lambda^{-8}).
\end{equation}

\subsection*{Step 7: the energy omitted by a truncated basis}

Let the basis end at angular momentum $L$, and put $N=L+1$. The omitted values of $\lambda$ are the midpoints of the unit intervals that cover $[N,\infty)$. The midpoint form of the Euler--Maclaurin formula gives, for $n>1$,
\begin{equation}
\sum_{l>L}\lambda^{-n}=\frac{N^{1-n}}{n-1}-\frac n{24}\,N^{-n-1}+O(N^{-n-3}).
\end{equation}
By \eqref{eq:law}, the omitted second-order energy is therefore $-C/(3N^3)+O(N^{-4})$ for any state that satisfies P1--P3. For the hydrogenic ground state we insert \eqref{eq:two}. Its two terms contribute $15/2^9$ and $45/2^{10}$ to the coefficient of $N^{-5}$, so that
\begin{equation}\label{eq:tail}
\sum_{l>L}E^{(2)}_l=-\frac{15}{256\,(L+1)^3}+\frac{75}{2^{10}\,(L+1)^5}+O(N^{-7}).
\end{equation}

\subsection*{Numerical illustration: Li$^+$, C$^{4+}$ and Fe$^{24+}$}

Take the $1s^2$ states of Li$^+$, C$^{4+}$ and Fe$^{24+}$, with $Z=3$, $6$ and $26$, in the $1/Z$ expansion of the nonrelativistic Hamiltonian above. The increments do not depend on $Z$, so one table serves all three ions. It lists the bounds \eqref{eq:bracket}, obtained by quadrature of \eqref{eq:At}--\eqref{eq:Dt}, beside the first term and the first two terms of \eqref{eq:two}. All energies are in microhartree.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$l$ & $A_l+B_l-\Delta_l$ & $A_l+B_l$ & one term & two terms\\
\hline
2 & $-4027.7$ & $-3424.0$ & $-4500.0$ & $-3600.0$\\
4 & $-406.76$ & $-401.24$ & $-428.67$ & $-402.21$\\
8 & $-33.123$ & $-33.087$ & $-33.674$ & $-33.092$\\
16 & $-2.3608$ & $-2.3607$ & $-2.3716$ & $-2.3607$\\
\hline
\end{tabular}
\end{center}

In each row the one-term law lies below the lower bound, so it overestimates the magnitude of the increment. At $l=16$ it is within one per cent of both bounds.

For a basis that ends at $L=4$, the two terms of \eqref{eq:tail} give an omitted second-order energy of $-445$ microhartree, or $-12.1$ meV, for each of the three ions. As a fraction of the zeroth-order energy $-Z^2$, this same amount is 49.5 parts per million for Li$^+$, 12.4 parts per million for C$^{4+}$ and 0.659 parts per million for Fe$^{24+}$.